# When level broadening removes the symmetric double well of electron transfer: a numerical check

```python
"""
Result under test: a spinless level in a wide band, coupled linearly to a
classical solvent coordinate q, has a symmetric double well in its adiabatic
energy only if Delta < 2*lambda/pi.
  Delta  : half-width at half-maximum of the level (eV)
  lambda : solvent reorganisation energy (eV)
  level  : lambda*(1-2q) + bias, relative to the Fermi energy
  y      : 2q-1, displacement from the symmetric point
The independent side is a discretised Anderson Hamiltonian, diagonalised.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

pi = np.pi
reorg = 1.0               # eV, rough value for aqueous Fe3+/Fe2+
width_contact = 1.0       # eV, rough
decay = 10.0              # 1/nm, decay of Delta with distance
distance = 0.3            # nm beyond contact
temperature = 323.15      # K, warm etch bath
k_ev = const.k / const.e
kT = k_ev * temperature
width = width_contact * np.exp(-decay * distance)
critical = 2 * reorg / pi


# ---------- independent side: explicit band levels ----------
def hamiltonian(level, delta, half_band=1000.0, levels=241):
    """Flat band sampled densely near the Fermi energy."""
    scale = 0.001
    x_max = np.arcsinh(half_band / scale)
    x = np.linspace(-x_max, x_max, levels)
    weight = scale * np.cosh(x) * (x[1] - x[0])
    weight[[0, -1]] *= 0.5
    h = np.zeros((levels + 1, levels + 1))
    h[np.arange(1, levels + 1), np.arange(1, levels + 1)] = scale * np.sinh(x)
    h[0, 0] = level
    h[0, 1:] = h[1:, 0] = np.sqrt(delta * weight / pi)
    return h


def band_energy(level, delta, **kw):
    e = np.linalg.eigvalsh(hamiltonian(level, delta, **kw))
    return e[e < 0].sum()


def total_energy(q, delta, bias=0.0, channels=1, **kw):
    level = reorg * (channels - 2 * q) + bias
    return reorg * q**2 + channels * band_energy(level, delta, **kw)


def central_curvature(delta, channels=1, **kw):
    step, mid = 0.004, channels / 2
    e = [total_energy(mid + s, delta, channels=channels, **kw)
         for s in (-step, 0.0, step)]
    return (e[0] - 2 * e[1] + e[2]) / step**2


def threshold_numeric(channels=1, **kw):
    guess = channels * reorg * 0.6
    return brentq(lambda d: central_curvature(d, channels, **kw),
                  0.3 * guess, 2.0 * guess, xtol=1e-7)


def count_minima(delta, bias=0.0):
    e = np.array([total_energy(q, delta, bias)
                  for q in np.linspace(-0.1, 1.1, 81)])
    return int(np.sum((e[1:-1] < e[:-2]) & (e[1:-1] < e[2:])))


# ---------- derived formulas ----------
def occupation(level, delta):
    return 0.5 - np.arctan(level / delta) / pi


def electronic_energy(level, delta):
    return (level * occupation(level, delta)
            + delta / (2 * pi) * np.log(level**2 + delta**2))


def displacement(delta):
    return brentq(lambda y: y - 2 / pi * np.arctan(reorg * y / delta),
                  1e-3, 1.0, xtol=1e-14)


def barrier(delta):
    y = displacement(delta)
    return (reorg * y**2 / 4
            - delta / (2 * pi) * np.log1p((reorg * y / delta)**2))


def barrier_near_threshold(delta):
    g = critical / delta
    return 3 * reorg * (g - 1)**2 / (2 * pi**2 * g**3)


# ---------- occupation and electronic energy ----------
for level, delta in ((0.3, 0.2), (-0.5, 0.6), (0.1, 0.05)):
    e, v = np.linalg.eigh(hamiltonian(level, delta))
    n_numeric = np.sum(v[0, e < 0]**2)
    assert abs(n_numeric - occupation(level, delta)) < 3e-3
    change = band_energy(level, delta) - band_energy(0.0, delta)
    formula = electronic_energy(level, delta) - electronic_energy(0.0, delta)
    assert abs(change - formula) < 1e-3

# ---------- threshold, and number of wells on both sides ----------
critical_numeric = threshold_numeric()
critical_fine = threshold_numeric(levels=481)
assert abs(critical_numeric / critical - 1) < 1e-2
assert abs(critical_fine / critical - 1) < 1e-2
wells_below = count_minima(0.9 * critical)
wells_above = count_minima(1.1 * critical)
assert wells_below == 2 and wells_above == 1
for bias in (0.1, 0.3):
    assert count_minima(1.1 * critical, bias) == 1

# ---------- curvature, well position and barrier of the example ----------
ratio = critical / width
curvature = 2 * reorg * (1 - ratio)
curvature_numeric = central_curvature(width)
assert abs(curvature_numeric / curvature - 1) < 2e-2
y_min = displacement(width)
q_min = (1 + y_min) / 2
barrier_ex = barrier(width)
found = minimize_scalar(lambda q: total_energy(q, width),
                        bounds=(0.6, 1.1), method="bounded",
                        options={"xatol": 1e-6})
barrier_numeric = total_energy(0.5, width) - found.fun
assert abs(found.x - q_min) < 2e-3
assert abs(barrier_numeric - barrier_ex) < 1e-3

# ---------- limits of the barrier ----------
assert abs(barrier(1e-5 * reorg) / (reorg / 4) - 1) < 1e-3
errors = [abs(barrier_near_threshold(f * critical) / barrier(f * critical) - 1)
          for f in (0.99, 0.999)]
assert errors[0] < 0.03 and errors[1] < errors[0] / 5
width_kT = brentq(lambda d: barrier(d) - kT, 0.001, 0.99 * critical)
distance_critical = np.log(width_contact / critical) / decay
distance_kT = np.log(width_contact / width_kT) / decay

# ---------- largest bias that leaves two wells ----------
s = np.sqrt(width * (critical - width))
bias_limit = critical * np.arctan(s / width) - s
assert count_minima(width, 0.9 * bias_limit) == 2
assert count_minima(width, 1.1 * bias_limit) == 1


# ---------- neglected effects ----------
def thermal_response(delta):
    def integrand(e):
        lorentz = delta / pi / (e**2 + delta**2)
        return lorentz / (4 * kT * np.cosh(e / (2 * kT))**2)
    return 2 * quad(integrand, 0, 40 * kT, epsabs=1e-12)[0]


critical_warm = brentq(lambda d: 2 * reorg * thermal_response(d) - 1,
                       0.5 * critical, 1.5 * critical)
warm_formula = critical * (1 - (pi * kT / critical)**2 / 3)
assert abs(critical_warm / warm_formula - 1) < 5e-4
half_band = 5.0           # eV, rough
critical_band = threshold_numeric(half_band=half_band)
critical_three = threshold_numeric(channels=3)
assert abs(critical_three / (3 * critical) - 1) < 1e-2

radius = 0.35             # nm, rough radius of the hydrated ion
eps_fast, eps_static = 1.8, 78.0   # water, rough
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9   # eV nm


def outer_reorg(gap):
    return (coulomb / 2 * (1 / eps_fast - 1 / eps_static)
            * (1 / radius - 1 / (2 * (radius + gap))))


outer_here, outer_contact = outer_reorg(distance), outer_reorg(0.0)
threshold_fall = 2 / pi * (outer_here - outer_contact)
quantum_slow, quantum_fast = 0.005, 0.06    # eV, rough mode energies


def crossover(quantum):
    return quantum * np.sqrt(ratio - 1) / (2 * pi * k_ev)


# ---------- output ----------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Reorganisation energy lambda", reorg, "eV", 2)
show("Half-width Delta at contact", width_contact, "eV", 2)
show("Decay constant of Delta", decay, "1/nm", 1)
show("Distance of ion beyond contact", distance, "nm", 2)
show("Temperature", temperature, "K", 2)
show("Thermal energy kT", kT, "eV")
show("Critical half-width 2 lambda/pi", critical, "eV")
show("Critical half-width, diagonalisation", critical_numeric, "eV")
show("Shift on doubling band levels", 1000 * (critical_fine
     - critical_numeric), "meV", 3)
print("Wells at 0.9 and 1.1 of critical width:", wells_below, wells_above)
show("Half-width Delta at the ion", width, "eV")
show("Ratio g = critical width / Delta", ratio, "", 2)
show("Curvature at q=1/2, formula", curvature, "eV", 3)
show("Curvature at q=1/2, diagonalisation", curvature_numeric, "eV", 3)
show("Displacement y of the wells", y_min)
show("Left well q", 1 - q_min)
show("Right well q", q_min)
show("Barrier, formula", barrier_ex, "eV")
show("Barrier, diagonalisation", barrier_numeric, "eV")
show("Barrier, converted", barrier_ex * const.e * const.N_A / 1000,
     "kJ/mol", 2)
show("Barrier / kT", barrier_ex / kT, "", 2)
show("Barrier without level width, lambda/4", reorg / 4, "eV")
show("Barrier at 0.9 of critical width", 1000 * barrier(0.9 * critical),
     "meV", 3)
show("Near-threshold law at 0.9 of critical width",
     1000 * barrier_near_threshold(0.9 * critical), "meV", 3)
show("Near-threshold law, error at 0.99", 100 * errors[0], "%", 3)
show("Near-threshold law, error at 0.999", 100 * errors[1], "%", 3)
show("Half-width where barrier = kT", width_kT, "eV")
show("That half-width / critical", width_kT / critical, "", 3)
show("Distance where double well vanishes", distance_critical, "nm")
show("Distance where barrier = kT", distance_kT, "nm")
show("Bias that removes the second well", bias_limit, "eV")
show("Critical half-width, warm electrons", critical_warm, "eV")
show("Critical half-width, warm, expansion", warm_formula, "eV")
show("Half-width of finite band", half_band, "eV", 1)
show("Critical half-width, finite band", critical_band, "eV")
show("Critical half-width, 3 orbitals, level retuned, no repulsion", critical_three, "eV")
show("Ion radius for image estimate, charge spread evenly", radius, "nm", 2)
show("Fast permittivity of water", eps_fast, "", 1)
show("Static permittivity of water", eps_static, "", 1)
show("Outer-sphere lambda at the ion", outer_here, "eV", 3)
show("Outer-sphere lambda at contact", outer_contact, "eV", 3)
show("Fall of critical width, ion to contact", threshold_fall, "eV", 3)
show("Slow solvent quantum", quantum_slow, "eV", 3)
show("Fast stretch quantum", quantum_fast, "eV", 3)
show("Delta / slow quantum", width / quantum_slow, "", 2)
show("Delta / fast quantum", width / quantum_fast, "", 2)
show("Crossover if cold electrons follow at once, slow mode", crossover(quantum_slow), "K", 1)
show("Crossover if cold electrons follow at once, fast mode", crossover(quantum_fast), "K", 1)
print("all tests passed")
```

It prints:

```
Reorganisation energy lambda: 1.00 eV
Half-width Delta at contact: 1.00 eV
Decay constant of Delta: 10.0 1/nm
Distance of ion beyond contact: 0.30 nm
Temperature: 323.15 K
Thermal energy kT: 0.0278 eV
Critical half-width 2 lambda/pi: 0.6366 eV
Critical half-width, diagonalisation: 0.6368 eV
Shift on doubling band levels: 0.019 meV
Wells at 0.9 and 1.1 of critical width: 2 1
Half-width Delta at the ion: 0.0498 eV
Ratio g = critical width / Delta: 12.79
Curvature at q=1/2, formula: -23.574 eV
Curvature at q=1/2, diagonalisation: -23.446 eV
Displacement y of the wells: 0.9673
Left well q: 0.0164
Right well q: 0.9836
Barrier, formula: 0.1869 eV
Barrier, diagonalisation: 0.1869 eV
Barrier, converted: 18.03 kJ/mol
Barrier / kT: 6.71
Barrier without level width, lambda/4: 0.2500 eV
Barrier at 0.9 of critical width: 1.552 meV
Near-threshold law at 0.9 of critical width: 1.368 meV
Near-threshold law, error at 0.99: 1.199 %
Near-threshold law, error at 0.999: 0.120 %
Half-width where barrier = kT: 0.3775 eV
That half-width / critical: 0.593
Distance where double well vanishes: 0.0452 nm
Distance where barrier = kT: 0.0974 nm
Bias that removes the second well: 0.6486 eV
Critical half-width, warm electrons: 0.6327 eV
Critical half-width, warm, expansion: 0.6326 eV
Half-width of finite band: 5.0 eV
Critical half-width, finite band: 0.6876 eV
Critical half-width, 3 orbitals, level retuned, no repulsion: 1.9121 eV
Ion radius for image estimate, charge spread evenly: 0.35 nm
Fast permittivity of water: 1.8
Static permittivity of water: 78.0
Outer-sphere lambda at the ion: 0.816 eV
Outer-sphere lambda at contact: 0.558 eV
Fall of critical width, ion to contact: 0.164 eV
Slow solvent quantum: 0.005 eV
Fast stretch quantum: 0.060 eV
Delta / slow quantum: 9.96
Delta / fast quantum: 0.83
Crossover if cold electrons follow at once, slow mode: 31.7 K
Crossover if cold electrons follow at once, fast mode: 380.4 K
all tests passed
```
